# Kosterlitz–Thouless flow and umklapp gaps in half-filled chains: verification in Python

```python
"""
Result under test: for the action
  S = (1/(2 pi K)) int (grad phi)^2 + (lam/a^2) int cos(beta phi)
with normalised cosine of scaling dimension D = beta^2 K/4, the flow is
  dx/dl = -y^2,  dy/dl = -x y,   x = D - 2,  y = 2 pi lam,
so that weak umklapp scattering opens a charge gap for K_rho < 1 in
half-filled spinful chains (beta^2 = 8) and for K < 1/2 in half-filled
spinless chains (beta = 4).
K: Luttinger parameter, lam: dimensionless cosine amplitude, a: cutoff,
l: logarithm of the length scale, v: velocity (1 in the field theory).
Lattice energies are in units of the hopping t, lengths in lattice spacings.
"""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import eigsh
from scipy.special import j0, k0

pi = np.pi


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


# ---- Gaussian correlator on a square lattice: growth K ln r -------------
nodes, weights = np.polynomial.legendre.leggauss(600)
q_nodes = 0.5 * pi * (nodes + 1)
q_weights = 0.5 * pi * weights


def lattice_phase_variance(K, n):
    A = 4 - 2 * np.cos(q_nodes)
    f = (1 - np.cos(n * q_nodes)) / np.sqrt(A * A - 4)
    return 2 * K * np.sum(q_weights * f)


K_test = 0.8
log_slope = (lattice_phase_variance(K_test, 80)
             - lattice_phase_variance(K_test, 40)) / np.log(2)
assert close(log_slope, K_test, 1e-3)
print(f"Gaussian log slope, K = {K_test}: {log_slope:.5f}")

# ---- umklapp correlators of free fermions (K = 1) by Wick's theorem -----


def umklapp_correlator(r, spinful):
    if spinful:   # two right movers of opposite spin: no exchange term
        block = np.array([[1 / r, 0], [0, 1 / r]])
    else:         # two equal right movers, one lattice spacing apart
        block = np.array([[1 / r, 1 / (r + 1)], [1 / (r - 1), 1 / r]])
    return np.linalg.det(block) ** 2   # right movers times left movers


for spinful, beta_sq, name in ((True, 8, "spinful"), (False, 16, "spinless")):
    decay = -np.log(umklapp_correlator(400.0, spinful)
                    / umklapp_correlator(200.0, spinful)) / np.log(2)
    assert close(decay, beta_sq / 2, 1e-3)
    print(f"umklapp decay exponent, {name}, K = 1: {decay:.4f}")

# ---- operator product: exact four-point function against gradient term --
beta, K, alpha, r = 4.0, 0.6, 1.3, 0.02
R1, R2 = np.array([1.0, 0.3]), np.array([-0.7, 1.1])
angles = np.arange(64) * 2 * pi / 64
ratios = []
for angle in angles:
    p = 0.5 * r * np.array([np.cos(angle), np.sin(angle)])
    d = np.linalg.norm
    cross = d(p - R1) * d(-p - R2) / (d(p - R2) * d(-p - R1))
    ratios.append(cross ** (alpha * beta * K / 2))
exact_ope = np.mean(ratios) - 1
# expectation of grad(phi) at the origin created by the two outer charges
grad_phi = -0.5j * alpha * K * (-R1 / (R1 @ R1) + R2 / (R2 @ R2))
predicted_ope = (-(beta**2 / 4) * r**2 * np.sum(grad_phi**2)).real
assert close(exact_ope, predicted_ope, 2e-3)
print(f"OPE gradient term, exact / predicted: {exact_ope/predicted_ope:.5f}")

# ---- stiffness against a uniform tilt versus the integrated flow --------
beta, D0, lam0, s = 4.0, 3.0, 1e-3, 1e-2
tilt = s / beta
integral = quad(lambda u: u**(1 - 2 * D0) * (1 - j0(s * u)), 1, 2000,
                epsabs=0, epsrel=1e-8, limit=500)[0]
shift_tilt = (2 * pi / tilt**2) * (lam0**2 / 4) * 2 * pi * integral


def full_flow(l, state):
    inverse_K, lam = state
    return [pi**2 * beta**2 * lam**2 / 4,
            (2 - beta**2 / (4 * inverse_K)) * lam]


inverse_K0 = beta**2 / (4 * D0)
end = solve_ivp(full_flow, (0, 25), [inverse_K0, lam0],
                rtol=1e-11, atol=1e-15).y[:, -1]
shift_flow = end[0] - inverse_K0
assert close(shift_tilt, shift_flow, 3e-3)
print(f"shift of 1/K (D = 3, lam = 0.001), tilt: {shift_tilt:.5e}")
print(f"shift of 1/K (D = 3, lam = 0.001), flow: {shift_flow:.5e}")

# ---- closed solution of the flow near D = 2 ------------------------------


def strong_coupling_scale(x0, y0):
    """Log scale at which y reaches 1; None on the gapless side."""
    invariant = x0**2 - y0**2
    if x0 >= y0:
        return None
    if invariant == 0:
        return 1 / y0 - 1
    c = np.sqrt(abs(invariant))
    if invariant < 0:
        return (np.arctan(x0 / c) + np.arctan(np.sqrt(1 - c * c) / c)) / c
    return (np.arctanh(c / abs(x0)) - np.arcsinh(c)) / c


def integrate_flow(x0, y0, l_max=150):
    def reached(l, z):
        return z[1] - 1
    reached.terminal = True
    return solve_ivp(lambda l, z: [-z[1]**2, -z[0] * z[1]], (0, l_max),
                     [x0, y0], events=reached, rtol=1e-10, atol=1e-13)


y_bare = 0.1
print(f"spinless example: bare y = {y_bare}")
for K_bare in (0.45, 0.505, 0.55):
    x_bare = 4 * K_bare - 2
    scale = strong_coupling_scale(x_bare, y_bare)
    numeric = integrate_flow(x_bare, y_bare)
    if scale is None:
        K_fixed = (2 + np.sqrt(x_bare**2 - y_bare**2)) / 4
        assert len(numeric.t_events[0]) == 0
        assert numeric.y[1, -1] < 1e-8
        assert close((2 + numeric.y[0, -1]) / 4, K_fixed, 1e-6)
        print(f" K = {K_bare}: x = {x_bare:.3f}, gapless, "
              f"final K = {K_fixed:.4f}")
    else:
        assert close(numeric.t_events[0][0], scale, 1e-6)
        print(f" K = {K_bare}: x = {x_bare:.3f}, l* = {scale:.3f}, "
              f"xi/a = {np.exp(scale):.3e}")

# ---- variational mass: massive against massless Gaussian action ---------
gauss_number = (quad(lambda u: np.log1p(1 / u) - 1 / (1 + u), 0, 1)[0]
                + quad(lambda u: np.log1p(1 / u) - 1 / (1 + u), 1, np.inf)[0])


def trial_free_energy(m, D, lam):
    short = 1e-4   # normalises the vertex operator at short distance
    vertex = short**(-D) * np.exp(-D * k0(m * short))
    return m**2 * gauss_number / (8 * pi) - lam * vertex


D_var, lam_var = 1.5, 0.01
best = minimize_scalar(lambda u: trial_free_energy(np.exp(u), D_var, lam_var),
                       bounds=(-9, 0), method="bounded",
                       options={"xatol": 1e-9})
mass_numeric = np.exp(best.x)
mass_formula = (4 * pi * D_var * lam_var
                * (np.exp(np.euler_gamma) / 2)**D_var)**(1 / (2 - D_var))
assert best.fun < 0 and close(mass_numeric, mass_formula, 1e-3)
assert all(trial_free_energy(m, 2.5, lam_var) > 0
           for m in np.geomspace(1e-3, 1, 60))
print(f"variational m a (D = {D_var}, lam = {lam_var}): {mass_numeric:.5f}")
print(f"variational free energy gain, units 1/a^2: {best.fun:.3e}")

# ---- D = 1: free massive fermions with m = pi lam ------------------------
lam_free = 0.01
mass_free = pi * lam_free


def fermion_energy_density(cutoff):
    # sqrt(k^2+m^2)-k written without cancellation, on a logarithmic grid
    def f(u):
        k = np.exp(u)
        return k * mass_free**2 / (np.sqrt(k * k + mass_free**2) + k)
    return -quad(f, np.log(mass_free) - 30, np.log(cutoff), limit=200)[0] / pi


fermion_step = fermion_energy_density(100.0) - fermion_energy_density(10.0)
boson_step = -(lam_free**2 / 4) * quad(lambda u: 2 * pi * u * u**-2,
                                      0.01, 0.1)[0]
assert close(fermion_step, boson_step, 1e-4)
print(f"D = 1, lam = {lam_free}: fermion mass m a = {mass_free:.5f}")
print(f" energy step per decade, fermion / boson: "
      f"{fermion_step/boson_step:.6f}")

# ---- exact diagonalisation of lattice chains ----------------------------
# Each spin species is written as hard-core bosons on a ring. This gives
# closed-shell fermion boundary conditions for every particle number.


@lru_cache(maxsize=None)
def ring(L, N, flux):
    states = np.array([k for k in range(2**L) if bin(k).count("1") == N])
    occupation = (states[:, None] >> np.arange(L)) & 1
    rows, cols = [], []
    for j in range(L):
        k = (j + 1) % L
        old = np.where((occupation[:, j] == 1) & (occupation[:, k] == 0))[0]
        new = states[old] ^ ((1 << j) | (1 << k))
        rows.append(np.searchsorted(states, new))
        cols.append(old)
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    phase = np.exp(1j * flux / L) if flux else 1.0
    hop = sp.csr_matrix((np.full(len(rows), phase), (rows, cols)),
                        shape=(len(states), len(states)))
    return -(hop + hop.conj().T), occupation.astype(float)


def lowest(H):
    n = H.shape[0]
    if n <= 400:
        return np.linalg.eigvalsh(H.toarray())[0]
    start = np.ones(n, dtype=H.dtype)
    return eigsh(H, k=1, which="SA", v0=start, tol=1e-12,
                 return_eigenvectors=False)[0].real


def energy_spinless(V, L, N, flux):
    hop, occ = ring(L, N, flux)
    centred = occ - 0.5
    diagonal = V * np.sum(centred * np.roll(centred, -1, axis=1), axis=1)
    return lowest((hop + sp.diags(diagonal)).tocsr())


def energy_hubbard(U, L, N, flux):
    hop, occ = ring(L, N, flux)
    one = sp.identity(hop.shape[0])
    centred = occ - 0.5
    diagonal = U * (centred @ centred.T).ravel()
    H = sp.kron(hop, one) + sp.kron(one, hop) + sp.diags(diagonal)
    return lowest(H.tocsr())


def finite_size_K(energy, coupling, L, species):
    flux = 0.1
    e0 = energy(coupling, L, L // 2, 0.0)
    e_added = energy(coupling, L, L // 2 + 1, 0.0)
    e_flux = energy(coupling, L, L // 2, flux)
    gap = 2 * (e_added - e0)     # particle-hole symmetric Hamiltonian
    v_times_K = 2 * pi * L * (e_flux - e0) / (species * flux**2)
    v_over_K = gap * L / (pi * species)
    return np.sqrt(v_times_K / v_over_K), gap


assert close(finite_size_K(energy_spinless, 0.0, 8, 1)[0], 1, 0.01)
sizes = (8, 12, 16)
chain = {}
for V in (1.0, 6.0):
    chain[V] = [finite_size_K(energy_spinless, V, L, 1) for L in sizes]
    for L, (K_L, gap) in zip(sizes, chain[V]):
        print(f"t-V ring V/t = {V:.0f}, L = {L}: K_L = {K_L:.4f}, "
              f"gap/t = {gap:.4f}")
intercept = {V: (16 * chain[V][2][1] - 12 * chain[V][1][1]) / 4
             for V in chain}
print(f"gap/t extrapolated linearly in 1/L: V/t = 1: {intercept[1.0]:.4f}, "
      f"V/t = 6: {intercept[6.0]:.4f}")
assert all(K_L > 0.5 for K_L, gap in chain[1.0])
assert close(chain[1.0][2][0], chain[1.0][0][0], 0.04)
assert abs(intercept[1.0]) < 0.05
K_gapped = [K_L for K_L, gap in chain[6.0]]
assert 0.5 > K_gapped[0] > K_gapped[1] > K_gapped[2]
assert K_gapped[2] < 0.8 * K_gapped[0] and intercept[6.0] > 1.5

hubbard = {}
for U in (4.0, -4.0):
    hubbard[U] = [finite_size_K(energy_hubbard, U, L, 2)[0]
                  for L in (4, 6, 8)]
    print(f"Hubbard ring U/t = {U:.0f}: K_rho at L = 4, 6, 8: "
          + ", ".join(f"{K_L:.4f}" for K_L in hubbard[U]))
assert 1 > hubbard[4.0][0] > hubbard[4.0][1] > hubbard[4.0][2]
assert min(hubbard[-4.0]) > 1

# first-order bare parameter K_rho = (1 + U/(pi v))^(-1/2), v = 2 t
dU = 0.1
slope_ring = (finite_size_K(energy_hubbard, dU, 8, 2)[0]
              - finite_size_K(energy_hubbard, -dU, 8, 2)[0]) / (2 * dU)
slope_formula = ((1 + dU / (2 * pi))**-0.5
                 - (1 - dU / (2 * pi))**-0.5) / (2 * dU)
assert close(slope_ring, slope_formula, 0.03)
print(f"dK_rho/d(U/t) at U = 0, ring L = 8: {slope_ring:.5f}")
print(f"dK_rho/d(U/t) at U = 0, formula: {slope_formula:.5f}")

# ---- exponent of the Hubbard charge gap ---------------------------------


def log_exact_gap(U):
    """Log of the exact infinite-chain charge gap (Bethe ansatz), t = 1:
    (16/U) int_1^inf sqrt(z^2-1)/sinh(2 pi z/U) dz, with z = 1 + U s^2."""
    def f(s):
        z = 1 + U * s * s
        return (4 * U**1.5 * s * s * np.sqrt(2 + U * s * s)
                * np.exp(-2 * pi * s * s) / (1 - np.exp(-4 * pi * z / U)))
    return np.log(16 / U) - 2 * pi / U + np.log(quad(f, 0, 5)[0])


U_big = 12.0
pair_cost = [energy_hubbard(U_big, L, L // 2 + 1, 0.0)
             - energy_hubbard(U_big, L, L // 2, 0.0) for L in (6, 8)]
gap_ring = (64 * pair_cost[1] - 36 * pair_cost[0]) / 28
gap_exact = np.exp(log_exact_gap(U_big))
assert close(gap_ring, gap_exact, 0.05)
print(f"Hubbard gap/t, U/t = 12: rings {gap_ring:.3f}, exact {gap_exact:.3f}")


def flow_scale_hubbard(U):
    y0 = U / (2 * pi)
    return strong_coupling_scale(-y0, y0)


exponent_ratio = {}
for U in (1.0, 0.25):
    w, h = 1 / U, 0.01
    exact_slope = -(log_exact_gap(1 / (w + h))
                    - log_exact_gap(1 / (w - h))) / (2 * h)
    flow_slope = (flow_scale_hubbard(1 / (w + h))
                  - flow_scale_hubbard(1 / (w - h))) / (2 * h)
    exponent_ratio[U] = exact_slope / flow_slope
    print(f"gap exponent slope, U/t = {U}: exact {exact_slope:.4f}, "
          f"flow {flow_slope:.4f}")
assert abs(exponent_ratio[0.25] - 1) < 0.03
assert abs(exponent_ratio[0.25] - 1) < abs(exponent_ratio[1.0] - 1)

U_example = 1.0
y_hubbard = U_example / (2 * pi)
l_hubbard = flow_scale_hubbard(U_example)
numeric = integrate_flow(-y_hubbard, y_hubbard)
assert close(numeric.t_events[0][0], l_hubbard, 1e-6)
print(f"Hubbard example U/t = {U_example}: y = -x = {y_hubbard:.5f}")
print(f" first-order K_rho = {1 - y_hubbard/2:.5f}")
print(f" l* = {l_hubbard:.4f}, xi/a = {np.exp(l_hubbard):.1f}")
print(f" exact charge gap/t = {np.exp(log_exact_gap(U_example)):.5f}")
print("all tests passed")
```

Printed output:

```
Gaussian log slope, K = 0.8: 0.80005
umklapp decay exponent, spinful, K = 1: 4.0000
umklapp decay exponent, spinless, K = 1: 8.0001
OPE gradient term, exact / predicted: 1.00012
shift of 1/K (D = 3, lam = 0.001), tilt: 1.97377e-05
shift of 1/K (D = 3, lam = 0.001), flow: 1.97396e-05
spinless example: bare y = 0.1
 K = 0.45: x = -0.200, l* = 6.608, xi/a = 7.413e+02
 K = 0.505: x = 0.020, l* = 17.085, xi/a = 2.631e+07
 K = 0.55: x = 0.200, gapless, final K = 0.5433
variational m a (D = 1.5, lam = 0.01): 0.02509
variational free energy gain, units 1/a^2: -8.351e-06
D = 1, lam = 0.01: fermion mass m a = 0.03142
 energy step per decade, fermion / boson: 0.999999
t-V ring V/t = 1, L = 8: K_L = 0.7614, gap/t = 1.3601
t-V ring V/t = 1, L = 12: K_L = 0.7554, gap/t = 0.9063
t-V ring V/t = 1, L = 16: K_L = 0.7532, gap/t = 0.6798
t-V ring V/t = 6, L = 8: K_L = 0.1940, gap/t = 7.2413
t-V ring V/t = 6, L = 12: K_L = 0.1150, gap/t = 6.2355
t-V ring V/t = 6, L = 16: K_L = 0.0680, gap/t = 5.7704
gap/t extrapolated linearly in 1/L: V/t = 1: 0.0002, V/t = 6: 4.3751
Hubbard ring U/t = 4: K_rho at L = 4, 6, 8: 0.5956, 0.4679, 0.3680
Hubbard ring U/t = -4: K_rho at L = 4, 6, 8: 1.2165, 1.1727, 1.1507
dK_rho/d(U/t) at U = 0, ring L = 8: -0.07909
dK_rho/d(U/t) at U = 0, formula: -0.07959
Hubbard gap/t, U/t = 12: rings 8.513, exact 8.458
gap exponent slope, U/t = 1.0: exact 6.8350, flow 6.2832
gap exponent slope, U/t = 0.25: exact 6.4118, flow 6.2832
Hubbard example U/t = 1.0: y = -x = 0.15915
 first-order K_rho = 0.92042
 l* = 5.2832, xi/a = 197.0
 exact charge gap/t = 0.00503
all tests passed
```
